# Exactness and limits of the constraint in constrained path Monte Carlo: test program

```python
# Constrained-path Monte Carlo with an exact trial state.
# G = sum_x p(x) B(x) = exp(-dt K/2) exp(-dt V) exp(-dt K/2); (lam0, psi) its top eigenpair.
# Bt = B/lam0, phi_k = Bt...Bt phi_0 (determinant u x v), M_k = <psi|phi_k>, T = first k with M_k <= 0.
# Claims: (a) if <psi|phi> = 0 the overlaps of all descendants sum to zero;
# (b) constrained overlap = M_0 + D, D = E[|M_T|; T<=n] <= beta*kappa^(n/2), D ~ sqrt(dt);
# (c) the removed vector R = E[Gt^(n-T) phi_T] keeps a finite part orthogonal to psi.
# Model: two sites, one up and one down electron, site energies -+eps, hopping t, on-site U,
# exchange/pair hopping X. Energies in eV, imaginary time in 1/eV.
import numpy as np
from functools import reduce
from scipy.linalg import expm
from scipy.sparse import csr_matrix
from scipy.constants import physical_constants

eps, t, U, X = 1.0, 1.0, 2.0, 0.5
hartree = physical_constants['Hartree energy in eV'][0]
I2, I4 = np.eye(2), np.eye(4)
tz = np.diag([1.0, -1.0]); tx = np.array([[0.0, 1.0], [1.0, 0.0]])
mpow, norm = np.linalg.matrix_power, np.linalg.norm
unit = lambda deg: np.array([np.cos(np.radians(deg)), np.sin(np.radians(deg))])

# Hamiltonian from Jordan-Wigner operators, modes 1up 2up 1dn 2dn
low = np.array([[0.0, 1.0], [0.0, 0.0]])
c = [reduce(np.kron, [tz]*k + [low] + [I2]*(3-k)) for k in range(4)]
num = [a.T @ a for a in c]
hop_up = c[0].T @ c[1] + c[1].T @ c[0]; hop_dn = c[2].T @ c[3] + c[3].T @ c[2]
vac = np.eye(16)[0]
basis = np.array([c[i].T @ c[2+j].T @ vac for i in range(2) for j in range(2)]).T
K = basis.T @ (eps*(num[1]+num[3]-num[0]-num[2]) - t*(hop_up+hop_dn)) @ basis
V = basis.T @ (U*(num[0]@num[2] + num[1]@num[3]) + X*hop_up@hop_dn) @ basis
H = K + V
K1 = -eps*tz - t*tx
assert np.allclose(V, U/2*(I4+np.kron(tz, tz)) + X*np.kron(tx, tx), atol=1e-13)
Es, vecs = np.linalg.eigh(H)
E0 = Es[0]; psi0 = vecs[:, 0]*np.sign(vecs[0, 0])

class Prop:
    def __init__(s, dt):
        s.gz = 0.5*np.arccosh(np.exp(dt*U)); s.gx = 0.5*np.arccosh(np.exp(2*dt*X))
        half = expm(-dt*K1/2); pre = np.exp(-dt*(U+X)/2)
        b = lambda a, d: pre*half @ expm(a*s.gz*tz) @ expm(d*s.gx*tx) @ half
        fields = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
        bu = np.array([b(a, d) for a, d in fields]); bv = np.array([b(-a, -d) for a, d in fields])
        G = sum(np.kron(p, q) for p, q in zip(bu, bv))/4
        Gref = expm(-dt*K/2) @ expm(-dt*V) @ expm(-dt*K/2)
        assert np.allclose(G, Gref, atol=1e-12)          # decoupling is exact
        lam, w = np.linalg.eigh(Gref)
        s.lam0, s.ratio = lam[-1], lam[-2]/lam[-1]
        s.psi = w[:, -1]*np.sign(w[0, -1]); s.C = s.psi.reshape(2, 2)
        s.bu, s.bv, s.G = bu/np.sqrt(s.lam0), bv/np.sqrt(s.lam0), Gref/s.lam0
        Bt = [np.kron(p, q) for p, q in zip(s.bu, s.bv)]
        s.beta = max(norm(np.linalg.inv(B)-I4, 2) for B in Bt)
        s.kappa = np.linalg.eigvalsh(sum(B.T @ B for B in Bt)/4)[-1]
        s.EG = -np.log(s.lam0)/dt; s.P = I4 - np.outer(s.psi, s.psi)

def dets(u, v): return (u[:, :, None]*v[:, None, :]).reshape(-1, 4)
def nodal_partner(u, Cm):
    w = u @ Cm
    return np.array([-w[1], w[0]])/norm(w)

def enumerate_paths(p, u0, v0, n, trial):
    u, v = u0[None], v0[None]; alive = np.array([True]); D = 0.0; wgt = np.ones(1)
    ov = dets(u, v) @ trial
    for k in range(1, n+1):
        u = np.einsum('xab,nb->nxa', p.bu, u).reshape(-1, 2)
        v = np.einsum('xab,nb->nxa', p.bv, v).reshape(-1, 2)
        old = np.repeat(ov, 4); alive = np.repeat(alive, 4); wgt = np.repeat(wgt, 4)
        ov = dets(u, v) @ trial
        hit = alive & (ov <= 0)
        D -= ov[hit].sum()/4**k
        wgt = np.where(wgt > 0, wgt*0.25*np.maximum(0, ov/np.where(old == 0, 1, old)), 0.0)
        alive &= ~hit
    return dets(u, v)/4**n, ov/4**n, alive, D, wgt.sum()

print(f"eps={eps} eV, t={t} eV, U={U} eV, X={X} eV")
print("levels of H (eV):", np.round(Es, 5))
print(f"E0 = {E0:.6f} eV = {E0/hartree:.7f} hartree; gap = {Es[1]-E0:.5f} eV")
print("psi0 (11,12,21,22):", np.round(psi0, 5))

# Trotter orders and small-dt limits of beta and kappa
ua, vb = unit(-40), unit(30)
node0 = np.kron(ua, nodal_partner(ua, psi0.reshape(2, 2)))
tro = []
for dt in (0.02, 0.01):
    p = Prop(dt)
    tro.append([norm(p.psi-psi0), p.EG-E0, psi0 @ mpow(p.G, round(0.8/dt)) @ node0])
    print(f"dt={dt} /eV: |psi-psi0|={tro[-1][0]:.3e}, EG-E0={tro[-1][1]:.3e} eV, "
          f"psi0-node residual(tau=0.8 /eV)={tro[-1][2]:.3e}")
assert all(3.7 < a/b < 4.3 for a, b in zip(*tro))
p = Prop(1e-6)
EY2 = U/2*(2*I4-2*np.kron(tz, tz)) + X*(2*I4-2*np.kron(tx, tx))
b_lim = 2*np.sqrt(U/2+X); k_lim = np.linalg.eigvalsh(EY2-2*(H-E0*I4))[-1]
assert abs(p.beta/1e-3/b_lim-1) < 1e-2 and abs(np.log(p.kappa)/1e-6/k_lim-1) < 1e-2
print(f"beta/sqrt(dt): {p.beta/1e-3:.4f} at dt=1e-6 /eV, limit {b_lim:.4f} eV^0.5")
print(f"ln(kappa)/dt: {np.log(p.kappa)/1e-6:.4f} at dt=1e-6 /eV, limit {k_lim:.4f} eV")

# Node theorem by full enumeration
dt, n = 0.1, 8
p = Prop(dt)
print(f"enumeration: dt={dt} /eV, n={n}, paths={4**n}, gamma_z={p.gz:.5f}, gamma_x={p.gx:.5f}")
print(f"lam0={p.lam0:.6f}, lam1/lam0={p.ratio:.6f}, EG={p.EG:.6f} eV")
print("psi (11,12,21,22):", np.round(p.psi, 5))
vn = nodal_partner(ua, p.C)
vec, ov, _, _, _ = enumerate_paths(p, ua, vn, n, p.psi)
pos, neg, left = ov[ov > 0].sum(), ov[ov < 0].sum(), norm(vec.sum(0))
assert abs(pos+neg) < 1e-12 and pos > 1e-2 and 1e-2 < left <= p.ratio**n
print(f"nodal start: up angle -40 deg, down angle {np.degrees(np.arctan2(vn[1], vn[0])):.3f} deg")
print(f"  positive sum={pos:.6f}, negative sum={neg:.6f}, total={pos+neg:.1e}")
print(f"  norm of summed vector={left:.5f}, bound (lam1/lam0)^n={p.ratio**n:.5f}")
orb = np.linalg.eigh(K1)[1][:, 0]; orb = orb*np.sign(orb[0]); trial = np.kron(orb, orb)
uT = np.array([orb[1], -orb[0]])
fut = enumerate_paths(p, uT, vb, n, trial)[1].sum()
lim = (trial @ p.psi)*(p.psi @ np.kron(uT, vb))
assert abs(fut) > 2e-2 and abs(trial @ mpow(p.G, 300) @ np.kron(uT, vb)-lim) < 1e-6
print(f"U=X=0 trial: <T|psi>={trial@p.psi:.5f}; its node (-67.5,30 deg): sum={fut:.5f}, limit={lim:.5f}")

# Overshoot identity
M0 = p.psi @ np.kron(ua, vb)
vec, ov, alive, D, wsum = enumerate_paths(p, ua, vb, n, p.psi)
Oc = ov[alive].sum()
assert D > 1e-3 and abs(Oc-M0-D) < 1e-12 and abs(ov[~alive].sum()+D) < 1e-12
assert abs(wsum*M0-Oc) < 1e-12 and D <= p.beta*p.kappa**(n/2)
print(f"start (-40,30 deg): M0={M0:.6f}, killed fraction={1-alive.mean():.5f}")
print(f"  constrained overlap={Oc:.6f}, D={D:.6f}, killed descendants={ov[~alive].sum():.6f}")
print(f"  beta={p.beta:.4f}, kappa={p.kappa:.4f}, bound={p.beta*p.kappa**(n/2):.4f}")
_, ovT, alT, DT, _ = enumerate_paths(p, ua, vb, n, trial)
miss = ovT[~alT].sum()+DT
assert abs(miss) > 1e-5
print(f"  U=X=0 trial: killed descendants + D = {miss:.6f} (identity fails)")

def sample(dt, tau, N, rng):
    p = Prop(dt); n = round(tau/dt)
    Gp = [I4]
    for _ in range(n): Gp.append(p.G @ Gp[-1])
    u0, u1, v0, v1 = (np.full(N, z) for z in (*ua, *vb))
    A = [p.bu[:, i, j].copy() for i in range(2) for j in range(2)]
    B = [p.bv[:, i, j].copy() for i in range(2) for j in range(2)]
    D1 = D2 = R2 = 0.0; R = np.zeros(4)
    for k in range(1, n+1):
        x = rng.integers(0, 4, u0.size)
        u0, u1 = A[0][x]*u0+A[1][x]*u1, A[2][x]*u0+A[3][x]*u1
        v0, v1 = B[0][x]*v0+B[1][x]*v1, B[2][x]*v0+B[3][x]*v1
        o = u0*(p.C[0, 0]*v0+p.C[0, 1]*v1)+u1*(p.C[1, 0]*v0+p.C[1, 1]*v1)
        h = o <= 0
        if h.any():
            r = dets(np.c_[u0[h], u1[h]], np.c_[v0[h], v1[h]]) @ (p.P @ Gp[n-k]).T
            R += r.sum(0); R2 += (r**2).sum(); D1 -= o[h].sum(); D2 += (o[h]**2).sum()
            u0, u1, v0, v1, o = (z[~h] for z in (u0, u1, v0, v1, o))
    M0 = p.psi @ np.kron(ua, vb); mean = (o.sum()-D1)/N
    sM = np.sqrt((((o**2).sum()+D2)/N-mean**2)/N)
    assert abs(mean-M0) < 5*sM
    bound = p.beta*p.kappa**(n/2)
    assert D1/N <= bound
    return D1/N, np.sqrt(D2)/N, R/N, np.sqrt(R2)/N, 1-u0.size/N, bound

rng = np.random.default_rng(1); N = 50000; mc = []
print(f"sampling: {N} paths, tau=0.5 /eV, start (-40,30 deg)")
for dt in (0.01, 0.0025, 0.000625):
    m = sample(dt, 0.5, N, rng); mc.append(m)
    print(f"  dt={dt} /eV: killed={m[4]:.4f}, D={m[0]:.5f}+-{m[1]:.5f}, bound={m[5]:.4f}, "
          f"|R_perp|={norm(m[2]):.4f}+-{m[3]:.4f}")
expo = np.log(mc[1][0]/mc[2][0])/np.log(4)
rr = norm(mc[2][2])/norm(mc[1][2])
assert 0.4 < expo < 0.6 and 0.8 < rr < 1.25 and norm(mc[2][2]) > 10*mc[2][3]
print(f"  exponent of D (two finest dt)={expo:.3f}; |R_perp| ratio fine/coarse={rr:.3f}")

# Transfer matrix on a 1-degree angle grid; each orbital is written as a sum of two grid orbitals.
# The split keeps the vector but spreads the paths, so constrained results carry a grid error:
# several percent in the growth energy shift and in eta at dt=0.0025 /eV.
class Grid:
    def __init__(s, dt):
        s.p = p = Prop(dt); s.dt = dt; NG = 360; h = 2*np.pi/NG
        e = np.c_[np.cos(h*np.arange(NG)), np.sin(h*np.arange(NG))]
        keep = e @ p.C @ e.T > -0.04
        s.idx = -np.ones((NG, NG), int); i, j = np.nonzero(keep); s.N = i.size
        s.idx[i, j] = np.arange(s.N); s.vec = dets(e[i], e[j]).T.copy()
        s.hit = np.zeros((4, s.N)); rows, cols, vals = [], [], []
        def split(w):
            r = norm(w, axis=1); th = np.arctan2(w[:, 1], w[:, 0]) % (2*np.pi)
            k = np.floor(th/h).astype(int); f = th-k*h
            return k, (r*np.sin(h-f)/np.sin(h), r*np.sin(f)/np.sin(h))
        for bu, bv in zip(p.bu, p.bv):
            u, v = e[i] @ bu.T, e[j] @ bv.T; d = dets(u, v); ok = d @ p.psi > 0
            s.hit += 0.25*(d*(~ok)[:, None]).T
            ku, cu = split(u[ok]); kv, cv = split(v[ok])
            for a in range(2):
                for b in range(2):
                    rows.append(s.idx[(ku+a) % NG, (kv+b) % NG]); cols.append(np.nonzero(ok)[0])
                    vals.append(0.25*cu[a]*cv[b])
        rows = np.concatenate(rows); assert rows.min() >= 0
        s.T = csr_matrix((np.concatenate(vals), (rows, np.concatenate(cols))), shape=(s.N, s.N))
    def run(s, a, b, tau):
        rho = np.zeros(s.N); rho[s.idx[a % 360, b % 360]] = 1; R = np.zeros(4)
        n = round(tau/s.dt); early = None
        for k in range(1, n+1):
            chi = s.hit @ rho; R = s.p.G @ R + chi; rho = s.T @ rho
            if k == n-round(0.5/s.dt): early = s.vec @ rho
        return s.vec @ rho, R, chi, early

eta = lambda p, w: norm(p.P @ w)/(p.psi @ w)
g = Grid(0.01)
_, R, _, _ = g.run(-40, 30, 0.5)
assert abs(-g.p.psi @ R-mc[0][0]) < 5*mc[0][1]+0.06*mc[0][0]
assert norm(g.p.P @ R-mc[0][2]) < 5*mc[0][3]+0.06*norm(mc[0][2])
print(f"grid check dt=0.01 /eV, tau=0.5 /eV: D={-g.p.psi@R:.5f}, |R_perp|={norm(g.p.P@R):.4f}")
n1, dbl = np.diag([2.0, 1, 1, 0]), np.diag([1.0, 0, 0, 1])
print("steady state: grid, start (30,30 deg), tau=4 /eV; eta=|Phi_perp|/<psi|Phi>")
res = []
for g in (g, Grid(0.0025)):
    p = g.p; Phi, R, chi, early = g.run(30, 30, 4.0)
    free = mpow(p.G, round(4/g.dt)) @ np.kron(unit(30), unit(30))
    O = p.psi @ Phi; dE = -np.log(O/(O+p.psi @ chi))/g.dt
    dev = [p.psi @ A @ Phi/O - p.psi @ A @ p.psi for A in (n1, dbl)]
    m = round(2/g.dt); rel = eta(p, mpow(p.G, m) @ Phi); e = eta(p, Phi)
    assert dE < 0 and e > 20*eta(p, free) and abs(eta(p, early)/e-1) < 0.1
    assert max(np.abs(dev)) > 0.05*e and rel <= e*p.ratio**m
    res.append((dE, e))
    print(f" dt={g.dt} /eV: EG={p.EG:.6f} eV, growth energy - EG={dE:.3e} eV")
    print(f"  eta constrained={e:.3e} (tau=3.5 /eV: {eta(p, early):.3e}), free={eta(p, free):.1e}")
    print(f"  <n1>={p.psi@n1@p.psi:.5f}, mixed bias={dev[0]:.3e}; "
          f"<double occ>={p.psi@dbl@p.psi:.5f}, mixed bias={dev[1]:.3e}")
    print(f"  eta after release 2 /eV={rel:.3e}, bound={e*p.ratio**m:.3e}")
rE, re = res[0][0]/res[1][0], res[1][1]/res[0][1]
assert 1.4 < rE < 2.4 and re > 0.7
print(f"energy shift ratio coarse/fine={rE:.3f}; eta ratio fine/coarse={re:.3f}")
print(f"finest growth energy shift = {res[1][0]:.3e} eV = {res[1][0]/hartree:.3e} hartree")
print("success")
```

Printed output:

```
eps=1.0 eV, t=1.0 eV, U=2.0 eV, X=0.5 eV
levels of H (eV): [-1.24657 -0.5      1.0451   4.70147]
E0 = -1.246568 eV = -0.0458105 hartree; gap = 0.74657 eV
psi0 (11,12,21,22): [0.72494 0.48035 0.48035 0.11402]
dt=0.02 /eV: |psi-psi0|=7.975e-05, EG-E0=-1.245e-04 eV, psi0-node residual(tau=0.8 /eV)=-6.608e-05
dt=0.01 /eV: |psi-psi0|=1.994e-05, EG-E0=-3.114e-05 eV, psi0-node residual(tau=0.8 /eV)=-1.652e-05
beta/sqrt(dt): 2.4563 at dt=1e-6 /eV, limit 2.4495 eV^0.5
ln(kappa)/dt: 4.5068 at dt=1e-6 /eV, limit 4.5069 eV
enumeration: dt=0.1 /eV, n=8, paths=65536, gamma_z=0.32687, gamma_x=0.22735
lam0=1.133111, lam1/lam0=0.927775, EG=-1.249665 eV
psi (11,12,21,22): [0.72555 0.47968 0.47968 0.11565]
nodal start: up angle -40 deg, down angle 139.827 deg
  positive sum=0.126364, negative sum=-0.126364, total=4.2e-16
  norm of summed vector=0.10419, bound (lam1/lam0)^n=0.54896
U=X=0 trial: <T|psi>=0.97542; its node (-67.5,30 deg): sum=-0.08266, limit=-0.10240
start (-40,30 deg): M0=0.360878, killed fraction=0.33698
  constrained overlap=0.412589, D=0.051711, killed descendants=-0.051711
  beta=2.4556, kappa=1.2570, bound=6.1295
  U=X=0 trial: killed descendants + D = -0.026495 (identity fails)
sampling: 50000 paths, tau=0.5 /eV, start (-40,30 deg)
  dt=0.01 /eV: killed=0.3521, D=0.01860+-0.00019, bound=0.9366, |R_perp|=0.2625+-0.0023
  dt=0.0025 /eV: killed=0.3695, D=0.01019+-0.00010, bound=0.4266, |R_perp|=0.2679+-0.0024
  dt=0.000625 /eV: killed=0.3819, D=0.00545+-0.00006, bound=0.2016, |R_perp|=0.2753+-0.0024
  exponent of D (two finest dt)=0.451; |R_perp| ratio fine/coarse=1.028
grid check dt=0.01 /eV, tau=0.5 /eV: D=0.01853, |R_perp|=0.2614
steady state: grid, start (30,30 deg), tau=4 /eV; eta=|Phi_perp|/<psi|Phi>
 dt=0.01 /eV: EG=-1.246599 eV, growth energy - EG=-9.567e-03 eV
  eta constrained=1.162e-02 (tau=3.5 /eV: 1.162e-02), free=2.7e-07
  <n1>=1.51254, mixed bias=-4.288e-03; <double occ>=0.53855, mixed bias=-5.445e-03
  eta after release 2 /eV=7.532e-05, bound=2.611e-03
 dt=0.0025 /eV: EG=-1.246570 eV, growth energy - EG=-5.556e-03 eV
  eta constrained=1.102e-02 (tau=3.5 /eV: 1.101e-02), free=2.7e-07
  <n1>=1.51253, mixed bias=-3.365e-03; <double occ>=0.53853, mixed bias=-4.801e-03
  eta after release 2 /eV=5.679e-05, bound=2.475e-03
energy shift ratio coarse/fine=1.722; eta ratio fine/coarse=0.948
finest growth energy shift = -5.556e-03 eV = -2.042e-04 hartree
success
```
